# Abramov's kinetic energy density and Espinosa's hydrogen-bond estimate: accuracy and scaling

**Question.** Abramov's expression gives the kinetic energy density at a bond critical point from the electron density and its Laplacian alone. Espinosa's estimate takes half the potential energy density there as a hydrogen-bond energy. How large are the errors of the two, and how do they change with the distance between the fragments?

**Answer.** The two errors have different origins. The first is that of a gradient expansion, derived for a weakly perturbed uniform gas and applied to molecular densities, where its size has to be found case by case. The second comes from comparing a local quantity with a total energy.

## What is being compared

Atomic units are used in the algebra. Let real orbitals $\phi_i$ have occupations $n_i$, and define

$$\rho=\sum_i n_i\phi_i^2,\qquad G=\tfrac12\sum_i n_i|\nabla\phi_i|^2,\qquad L=\nabla^2\rho .$$

The other common kinetic density is $K=-\frac12\sum_i n_i\phi_i\nabla^2\phi_i$. Since $\nabla^2\phi_i^2=2|\nabla\phi_i|^2+2\phi_i\nabla^2\phi_i$, we have $L=4G-4K$. The potential energy density is defined as the virial field

$$V=-G-K=\tfrac14L-2G .$$

For a bound system $L$ integrates to zero, so $V$ integrates to $-2T$, with $T$ the kinetic energy. This is the total potential energy when the virial theorem $2T+E_{\rm pot}=0$ holds.

A bond critical point has $\nabla\rho=0$, two negative curvatures of $\rho$ and one positive. "Exact" below means that $G$ is evaluated from a stated wavefunction without the expansion. It does not mean that the wavefunction is exact.

## Where Abramov's coefficients come from

Take noninteracting, spin-paired electrons of slowly varying density. If lengths shrink by a factor $\lambda$, then $\rho\to\lambda^3\rho$ and $G\to\lambda^5G$. A local, rotationally invariant expansion to second order in gradients must therefore be

$$G_A=c_F\rho^{5/3}+\alpha\frac{|\nabla\rho|^2}{\rho}+\beta L .$$

The uniform gas has $\rho_0=k_F^3/3\pi^2$ and $G=k_F^5/10\pi^2=\frac3{10}k_F^2\rho_0$. Hence $c_F=\frac3{10}(3\pi^2)^{2/3}$.

To find $\beta$, apply a weak potential $v(e^{i\mathbf q\cdot\mathbf x}+e^{-i\mathbf q\cdot\mathbf x})$. To first order a plane wave becomes

$$\phi_{\mathbf k}=e^{i\mathbf k\cdot\mathbf x}\left[1-\frac{v\,e^{i\mathbf q\cdot\mathbf x}}{D_+}-\frac{v\,e^{-i\mathbf q\cdot\mathbf x}}{D_-}\right],\qquad D_\pm=\pm\mathbf k\cdot\mathbf q+\frac{q^2}{2}.$$

Collect the coefficients of $e^{i\mathbf q\cdot\mathbf x}$ in $|\phi_{\mathbf k}|^2$ and $\frac12|\nabla\phi_{\mathbf k}|^2$. The $D_+$ and $D_-$ terms contribute equally after summing over the Fermi sphere, because $\mathbf k\to-\mathbf k$ exchanges them. With two spins and $D=D_+$,

$$\rho_q=-4v\int\frac{d^3k}{(2\pi)^3}\frac1D,\qquad G_q=-2v\int\frac{d^3k}{(2\pi)^3}\frac{\mathbf k\cdot(\mathbf k+\mathbf q)}D .$$

These are principal values: contributions from pairs of occupied states on either side of $D=0$ cancel. Put $J_n=\int d^3k\,k^n/D$ and $N=4\pi k_F^3/3$. Because $\mathbf k\cdot(\mathbf k+\mathbf q)=k^2-q^2/2+D$,

$$\frac{G_q}{\rho_q}=\frac{J_2+N}{2J_0}-\frac{q^2}{4}.$$

With $s=q/2$, the angular integration gives

$$J_n=\frac{\pi}{s}\int_0^{k_F}k^{n+1}\Lambda\,dk,\qquad \Lambda=\ln\left|\frac{k+s}{k-s}\right| .$$

Since $\Lambda'=-2s/(k^2-s^2)$, differentiation confirms the antiderivatives

$$\int k\Lambda\,dk=\tfrac12(k^2-s^2)\Lambda+sk,$$
$$\int k^3\Lambda\,dk=\tfrac14(k^4-s^4)\Lambda+\tfrac s2\left(\tfrac{k^3}3+s^2k\right).$$

Both vanish at $k=0$. At $k_F$, insert $\Lambda=2s/k_F+2s^3/3k_F^3+\dots$ to obtain

$$J_0=2\pi k_F\left(1-\frac{s^2}{3k_F^2}\right),\qquad J_2=\frac{2\pi}3(k_F^3+s^2k_F),$$

up to higher orders in $s$. Thus $J_2+N=2\pi k_F(k_F^2+s^2/3)$, and $(J_2+N)/J_0=k_F^2+2s^2/3$. Therefore

$$\frac{G_q}{\rho_q}=\frac{k_F^2}2+\frac{s^2}3-\frac{q^2}4=\frac{k_F^2}{2}-\frac{q^2}{6}.$$

The linearized expansion gives $\frac53c_F\rho_0^{2/3}-\beta q^2=k_F^2/2-\beta q^2$, so $\beta=1/6$. The $|\nabla\rho|^2$ term is of second order in the perturbation and does not enter here.

For $\alpha$, use the integrated kinetic energy, from which the Laplacian term drops out. Its functional derivative plus the potential must be constant:

$$\left(\frac{10}{9}c_F\rho_0^{-1/3}+\frac{2\alpha q^2}{\rho_0}\right)\rho_q=-v .$$

The response integral gives

$$-\frac v{\rho_q}=\frac{(2\pi)^3}{4J_0}=\frac{\pi^2}{k_F}+\frac{\pi^2q^2}{12k_F^3}+\dots$$

The first terms agree. The second give $\alpha=\rho_0\pi^2/24k_F^3=1/72$.

At a critical point the gradient term vanishes, leaving

$$G_A=c_F\rho^{5/3}+\frac L6,\qquad V_A=\frac L4-2G_A=-\frac L{12}-2c_F\rho^{5/3}.$$

An error $\delta$ in $G$ becomes $-2\delta$ in $V$. The relative error is multiplied by $2G/|V|$. The derivation assumed $q\ll k_F$, which a bond does not satisfy in general, so the accuracy must be established separately.

## How large the kinetic error is in bonds

A single doubly occupied orbital gives the clearest failure. From $\rho=2\phi^2$ follows $\nabla\rho=4\phi\nabla\phi$, hence

$$G=|\nabla\phi|^2=\frac{|\nabla\rho|^2}{8\rho},$$

which is zero at the critical point. For H$_2$ at 0.75 Å, restricted Hartree–Fock (RHF) gives this zero, while $G_A$ is 22.5 eV/Å$^3$. Correlation populates further orbitals whose gradients need not vanish there. Full configuration interaction in the same finite basis, def2-TZVP, gives $G=1.9$ and $G_A=23.6$ eV/Å$^3$, so the failure remains. The values of $G_A$ are not converged in this basis: in cc-pVQZ the correlated values are $G=2.1$ and $G_A=15.8$ eV/Å$^3$, still several times apart.

For other molecules, RHF in that basis gives these errors of $G_A$ relative to $G$: +86% for N$_2$ at 1.10 Å, +69% for F$_2$ at 1.40 Å, −9% for CO at 1.15 Å and −3% for LiF at 1.55 Å. In def2-QZVPP the errors become +82%, +64%, −12% and −3%, so they carry a basis uncertainty of several percentage points. A positive Laplacian is no guarantee of accuracy, since F$_2$ has one: 0.30 atomic units in def2-TZVP and 0.17 in cc-pV5Z.

## Why closed-shell contacts can look accurate

Consider two doubly occupied Slater functions $a,b\propto e^{-\kappa r}$ at distance $R$, with overlap $S$. Their orthonormal combinations are

$$g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}} .$$

At the midpoint $a=b=A$, $u=0$ and $\nabla g=0$. The gradients of $a$ and $b$ have length $\kappa A$ and opposite directions. Consequently

$$\rho=2g^2=\frac{4A^2}{1+S},\qquad G=|\nabla u|^2=\frac{2\kappa^2A^2}{1-S}=\frac{\kappa^2\rho}{2}\,\frac{1+S}{1-S}.$$

For an exponential, $\nabla^2a=(\kappa^2-2\kappa/r)a$, and here $r=R/2$. Therefore

$$L=4g\nabla^2g+4|\nabla u|^2=2\rho\left(\kappa^2-\frac{4\kappa}{R}\right)+4G,$$
$$V=\frac L4-2G=-\frac{2\kappa\rho}{R}-\kappa^2\rho\,\frac{S}{1-S}.$$

When $S$ is small, $L=4\kappa^2\rho(1-2/\kappa R)$, and the ratios become

$$\frac{G_A}{G}\simeq\frac43\left(1-\frac2{\kappa R}\right)+\frac{2c_F\rho^{2/3}}{\kappa^2},$$
$$\frac{V_A}{V}\simeq\frac{\kappa R-2}{6}+\frac{c_F\rho^{2/3}R}{\kappa}.$$

The kinetic ratio tends to $4/3$, not to one. At moderate distance the factor $1-2/\kappa R$ lowers the Laplacian part and the density term partly refills it. The computed ratio is 0.95, 0.98 and 1.02 at $\kappa R=4$, 6 and 8. In this model the agreement is thus a compensation.

The potential density is less forgiving. Its leading $\kappa^2\rho$ terms cancel exactly when $S\to0$, but Abramov's do not. Hence at large distance $V_A/V$ grows linearly with $R$, as $(\kappa R-2)/6$: it is 1.10 at $\kappa R=8$, 3.0 at 20 and 6.3 at 40.

## A hydrogen bond worked through

Espinosa's estimate of the binding energy is

$$D\approx-\tfrac12a_0^3V .$$

The factor $a_0^3/2=0.0741$ Å$^3$ carries a volume, as it must to turn an energy density into an energy. Nothing in the virial relation supplies this volume. The estimate is an empirical correlation.

Take two HF molecules with bond length 0.92 Å and F···F distance 2.75 Å. The donor bond points at the acceptor fluorine, and the acceptor bond makes 65° with the F···F axis. The RHF density in aug-cc-pVDZ has $\rho=0.1427$ Å$^{-3}$ and $L=2.901$ Å$^{-5}$ at the critical point. In atomic units these are 0.02115 and 0.1204, so

$$G_A=2.871(0.02115)^{5/3}+\frac{0.1204}{6}=0.0046+0.0201=0.0247,$$

or 4.54 eV/Å$^3$. The orbital value is 4.43 eV/Å$^3$, and the error is 2.4% of it. Next,

$$V_A=\frac{0.1204}{4}-2(0.0247)=-0.0193 .$$

Half its magnitude is 0.0097 hartree, or 0.26 eV. The orbital $V$ gives 0.25 eV, so the small kinetic error has become about 6% of the estimate. These percentages belong to this basis: in aug-cc-pVTZ $G_A$ is 8% too small, and the Abramov estimate, 0.25 eV, lies 17% below the orbital one, 0.31 eV.

The reference binding energy is 0.17 eV. It comes from second-order Møller–Plesset theory (MP2) in the same basis, with all electrons correlated, rigid fragments and counterpoise correction. Fragment relaxation, higher correlation, the basis limit and vibrations are left out. The geometries are rounded, not optimized.

The same treatment of other complexes gives, in eV:

| Complex, heavy-atom distance | $-V/2$ | $-V_A/2$ | MP2 $D$ |
|---|---:|---:|---:|
| (HF)$_2$, 2.75 Å | 0.25 | 0.26 | 0.17 |
| (H$_2$O)$_2$, 2.90 Å | 0.23 | 0.25 | 0.18 |
| H$_3$N···HF, 2.65 Å | 0.52 | 0.60 | 0.47 |
| Cl$^-$···H$_2$O, 3.15 Å | 0.18 | 0.23 | 0.56 |

In the three neutral complexes $G_A$ is 2 to 7% larger than $G$ in aug-cc-pVDZ and 6 to 8% smaller in aug-cc-pVTZ; the size and sign of this error depend on the basis. With the aug-cc-pVDZ densities the energy estimates exceed $D$ by 11 to 58%, so they give its size and, in this small set, single out the strongest bond. They do not resolve the small difference between the first two: MP2 binds the water dimer slightly more strongly, while both estimates put it slightly below the HF dimer.

In aug-cc-pVDZ the ionic complex is underestimated by factors of 2.4 and 3.1, although its $G_A$ is only 12% too large. In aug-cc-pVTZ $G_A$ is 7.5% too small and the two estimates, 0.27 and 0.24 eV, are still at most about half of the tabulated $D$. The main fault there is the energy correlation, not the kinetic expansion. A plausible cause is long-range charge–dipole attraction, which need not leave a proportionate mark on the density at one point; the calculation does not separate that contribution.

The basis also matters. For the HF dimer, def2-TZVP raises $-V/2$ from 0.25 to 0.30 eV and changes the error of $G_A$ from +2% to −5%. In aug-cc-pVTZ, $-V/2$ for the four complexes of the table becomes 0.31, 0.29, 0.64 and 0.27 eV, now above $-V_A/2$, which moves by at most 0.02 eV; $D$ of the HF dimer becomes 0.18 eV, and its two estimates exceed it by 72% and 43%. These shifts of 20% or more in $-V/2$ are larger than the gap between the HF and water dimers in the table, so values from different bases should not be mixed when bonds are compared.

## How the estimate scales with distance

Changing only the F···F distance in the HF dimer gives, in eV:

| F···F distance | $-V/2$ | $-V_A/2$ | MP2 $D$ |
|---:|---:|---:|---:|
| 2.00 Å | 5.17 | 5.07 | −1.51 |
| 2.50 Å | 0.66 | 0.65 | 0.09 |
| 2.75 Å | 0.25 | 0.26 | 0.17 |
| 3.50 Å | 0.027 | 0.022 | 0.100 |
| 5.00 Å | 0.0002 | 0.0004 | 0.026 |

Negative $D$ means repulsion. Compression raises the density and the estimate together, while binding weakens and then disappears. At 2.00 Å the energy estimate has the wrong sign even when $V$ is taken from the orbitals. An exact kinetic density does not rescue it.

Stretching produces the opposite error. The estimate passes from above $D$ to below it between 2.75 and 3.50 Å. In the closed-shell model $V\simeq-2\kappa\rho/R$ with $\rho\propto e^{-\kappa R}$, so

$$-\frac{d\ln|V|}{d\ln R}=\kappa R+1,$$

an effective power that grows with distance. By contrast, the field of a dipole falls as $R^{-3}$, and so does the leading interaction of two dipoles at fixed orientation. Between 3.50 and 5.00 Å the computed mean powers of $1/R$ are 3.8 for $D$, 14 for $-V/2$ and 11 for $-V_A/2$. The last two depend on Gaussian density tails and are rough. In aug-cc-pVTZ they become 12.5 and 11.0, and the 5.00 Å estimates become 0.0003 and 0.0005 eV; the contrast itself rests on the argument above, exponential decay of the density against power-law decay of the dipole interaction.

The sign can fail without extreme compression. If $L>0$, both terms of $V_A$ are negative, so Abramov's version of the estimate predicts binding at every such critical point. For a collinear H–F···F–H contact at 2.60 Å it gives 0.10 eV in aug-cc-pVDZ, and the orbital version is also positive, 0.15 eV in that basis. MP2 gives $D=-0.07$ eV, a repulsion.

Nor does the correlation extend to the covalent bond tested. For N$_2$ at 1.10 Å, $-V/2$ from the orbitals is 26.8 eV, against an MP2 dissociation energy of 10.0 eV, both in def2-TZVP; def2-QZVPP raises $-V/2$ to 27.5 eV.

These results support a limited use of the estimate: for the three neutral hydrogen bonds tested at typical contact distances, already known to be attractive, it gives the binding energy within a factor of two. The window is narrow: for the HF dimer in aug-cc-pVDZ the estimate is about seven times $D$ at 2.50 Å and about a quarter of $D$ at 3.50 Å. A change of distance, a net charge or a different kind of contact requires an energy calculation. The numerical check below covers the expansion coefficients, the closed-shell model and the molecular comparisons.

## Numbers as computed

```
1 hartree = 27.2114 eV; 1 bohr = 0.52918 A
1 a.u. energy density = 183.63 eV/A^3
Espinosa factor bohr^3/2 = 0.07409 A^3
cF = 2.8712 (a.u.)
Fermi gas, q = 0.1 kF: Laplacian coeff. 0.16664 (1/6 = 0.16667)
  gradient coeff. 0.013907 (1/72 = 0.013889)
Closed-shell model: kappa*R, overlap, G_A/G, V_A/V (no units)
    4.0  1.893e-01   0.951   0.903
    6.0  4.710e-02   0.978   0.937
    8.0  1.018e-02   1.025   1.098
   12.0  3.748e-04   1.113   1.677
   20.0  3.181e-07   1.200   3.000
   40.0  2.440e-15   1.267   6.333
BCP: rho (1/A^3), lap (1/A^5), G and G_A (eV/A^3)
  H-H 0.75 A       1.7450   -25.848    -0.000    22.511
  H-H full CI      1.7330   -24.481     1.882    23.612
  N-N 1.10 A       4.8132   -71.181   112.890   209.804
  C-O 1.15 A       3.2519    18.751   198.222   179.975
  F-F 1.40 A       2.0838     7.273    49.616    83.615
  Li-F 1.55 A      0.5432    18.704    32.610    31.665
Complexes, heavy-atom distance in A; columns as above
  (HF)2 2.00       1.2356     9.731    44.177    43.486
  (HF)2 2.50       0.2814     5.586     9.794     9.738
  (HF)2 2.75       0.1427     2.901     4.431     4.537
  (HF)2 3.50       0.0218     0.360     0.525     0.494
  (HF)2 5.00       0.0005     0.008     0.009     0.011
  (H2O)2 2.90      0.1524     2.336     3.748     3.918
  H3N..HF 2.65     0.2928     3.773     7.122     7.617
  Cl-..H2O 3.15    0.1567     1.801     2.941     3.284
  HF..FH 2.60      0.0655     1.326     2.266     1.917
Estimates -V/2 (orbital), -V_A/2 (Abramov), MP2 binding D (eV)
  (HF)2 2.00       5.1727   5.0705  -1.5069
  (HF)2 2.50       0.6628   0.6546   0.0895
  (HF)2 2.75       0.2470   0.2628   0.1667
  (HF)2 3.50       0.0270   0.0224   0.1000
  (HF)2 5.00       0.0002   0.0004   0.0256
  (H2O)2 2.90      0.2256   0.2509   0.1848
  H3N..HF 2.65     0.5229   0.5962   0.4729
  Cl-..H2O 3.15    0.1817   0.2324   0.5598
  HF..FH 2.60      0.1487   0.0969  -0.0667
  N-N 1.10 A: -V/2 = 26.78 eV, MP2 D = 9.99 eV
Largest |G_A/G - 1|: near-equilibrium H bonds 6.9 %
  N2, CO, F2, LiF 85.8 %
(HF)2, mean power of 1/R from 3.5 to 5 A (no units):
  D 3.82, -V/2 14.02, -V_A/2 11.23
(HF)2 2.75 A in def2-TZVP, columns as in the BCP tables
  (HF)2 2.75       0.1508     2.695     4.597     4.358
  -V/2 = 0.3008 eV
```
